# Complex Bands of GaAs Along [001] in the Spinless sp3s* Model: a numerical check

```python
"""Complex bands of GaAs along [001], spinless nearest-neighbour sp3s* model.

Result under test: with x = sin^2(k a/4), the s-pz-s* sector (Delta1) has one
real branch in the gap, x < 0, joining the conduction edge Gamma1c to the
Delta1 branch of the valence edge Gamma15v. The px+-py branches run instead
from Gamma15v to Gamma15c. A decaying state k = i*kappa has
x = -sinh^2(kappa a/4).
Symbols: a lattice constant (nm); energies in eV; suffix a = anion (As),
c = cation (Ga); Vss, Vxx, Vxy, U (s_a-p_c), W (p_a-s_c), US (s*_a-p_c),
WS (p_a-s*_c) are hopping sums over the four bonds.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

a = 0.565
Esa, Epa, Esc, Epc, Exa, Exc = -8.3431, 1.0414, -2.6569, 3.6686, 8.5914, 6.7386
Vss, Vxx, Vxy = -6.4513, 1.9546, 5.0779
U, W, US, WS = 4.4800, 5.7839, 4.8422, 4.8077
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2

# ---------- model from its definition: explicit bonds ----------
bonds = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])


def hop(sign):
    """Anion-to-cation hopping; orbital order s, px, py, pz, s*."""
    R = np.zeros((5, 5))
    R[0, 0] = Vss
    R[0, 1:4] = U * sign
    R[1:4, 0] = -W * sign
    R[1:4, 1:4] = Vxy * np.outer(sign, sign) + (Vxx - Vxy) * np.eye(3)
    R[4, 1:4] = US * sign
    R[1:4, 4] = -WS * sign
    return R / 4


def onsite(drop=0.0, mix=0.0):
    """Site energies; drop lowers pz, mix couples pz to px on each atom."""
    A = np.diag([Esa, Epa, Epa, Epa - drop, Exa])
    C = np.diag([Esc, Epc, Epc, Epc - drop, Exc])
    for site in (A, C):
        site[1, 3] = site[3, 1] = mix
    return A, C


def bloch(k):
    A, C = onsite()
    M = sum(np.exp(1j * np.dot(k, b) * a / 4) * hop(b) for b in bonds)
    return np.block([[A, M], [M.conj().T, C]])


def layer_hops(kx=0.0):
    up = sum(np.exp(1j * kx * b[0] * a / 4) * hop(b) for b in bonds[:2])
    down = sum(np.exp(1j * kx * b[0] * a / 4) * hop(b) for b in bonds[2:])
    return up, down


def transfer(E, A, C, up, down):
    """Maps (cation n-1, anion n) to (cation n, anion n+1)."""
    one = np.eye(len(A))
    G, K = np.linalg.inv(up), np.linalg.inv(down.conj().T)
    cc, ca = -G @ down, G @ (E * one - A)
    ac = K @ (E * one - C) @ cc
    aa = K @ ((E * one - C) @ ca - up.conj().T)
    return np.block([[cc, ca], [ac, aa]])


def transfer_x(E, A, C):
    lam = np.linalg.eigvals(transfer(E, A, C, *layer_hops()))
    return (1 - (lam + 1 / lam) / 2) / 2


# ---------- derived formulas ----------
def cubic(E, esc=Esc, drop=0.0):
    x = Polynomial([0.0, 1.0])
    sa, sc = E - Esa, E - esc
    pa = E - Epa + drop - WS**2 / (E - Exc) * x
    pc = E - Epc + drop - US**2 / (E - Exa) * x
    return (pa * pc * (sa * sc - Vss**2 * (1 - x))
            - x * (U**2 * sc * pa + W**2 * sa * pc)
            - Vxx**2 * sa * sc * (1 - x)
            + (Vss * Vxx * (1 - x) - U * W * x)**2)


def loop_x(E, esc=Esc, drop=0.0):
    r = cubic(E, esc, drop).roots()
    real = r[np.abs(r.imag) < 1e-9].real
    return real[np.argmin(np.abs(real))]


def doublet_x(E):
    return ((E - Epa) * (E - Epc) - Vxx**2) / (Vxy**2 - Vxx**2)


def kappa(x):
    return 4 / a * np.arcsinh(np.sqrt(max(-x, 0.0)))


def edge_slope(E):
    """dx/dE of the Delta1 branch at a Gamma edge, from -F_E/F_x at x=0."""
    sa, sc, pa, pc = E - Esa, E - Esc, E - Epa, E - Epc
    mu, nu = WS**2 / (E - Exc), US**2 / (E - Exa)
    FE = (sa + sc) * (pa * pc - Vxx**2) + (sa * sc - Vss**2) * (pa + pc)
    Fx = (-(mu * pc + nu * pa) * (sa * sc - Vss**2) + Vss**2 * pa * pc
          - U**2 * pa * sc - W**2 * sa * pc + Vxx**2 * sa * sc
          - 2 * Vss * Vxx * (Vss * Vxx + U * W))
    return -FE / Fx


Ev = (Epa + Epc) / 2 - np.hypot((Epa - Epc) / 2, Vxx)
E15c = (Epa + Epc) / 2 + np.hypot((Epa - Epc) / 2, Vxx)
Ec = (Esa + Esc) / 2 + np.hypot((Esa - Esc) / 2, Vss)
Eg = Ec - Ev

# ---------- tests: edges, mirrors, sectors ----------
gamma = np.linalg.eigvalsh(bloch([0, 0, 0]))
assert np.allclose(gamma[1:4], Ev, atol=1e-9) and abs(gamma[4] - Ec) < 1e-9
assert np.min(np.abs(gamma - E15c)) < 1e-9
line = np.array([np.linalg.eigvalsh(bloch([0, 0, k]))
                 for k in np.linspace(0, 2 * np.pi / a, 201)])
assert line[:, 3].max() < Ev + 1e-9 and line[:, 4].min() > Ec - 1e-9

swap = np.eye(5)
swap[1:3, 1:3] = [[0, 1], [1, 0]]
anti = np.eye(5)
anti[1:3, 1:3] = [[0, -1], [-1, 0]]
for m5 in (swap, anti):
    mirror = np.kron(np.eye(2), m5)
    on, off = bloch([0, 0, 2.3]), bloch([1.0, 0, 2.3])
    assert np.abs(mirror @ on - on @ mirror).max() < 1e-12
    assert np.abs(mirror @ off - off @ mirror).max() > 1e-2

# masses: edge slopes against diagonalization at small real k
theta = 0.003
small_e, small_v = np.linalg.eigh(bloch([0, 0, 4 * theta / a]))
xs = np.sin(theta)**2
xy_share = np.sum(np.abs(small_v[[1, 2, 6, 7]])**2, axis=0)
assert xy_share[1] < 1e-8 and xy_share[4] < 1e-8
assert np.all(xy_share[2:4] > 1 - 1e-8)
slope_v, slope_c = edge_slope(Ev), edge_slope(Ec)
assert abs((small_e[1] - Ev) * slope_v / xs - 1) < 3e-3
assert abs((small_e[4] - Ec) * slope_c / xs - 1) < 3e-3
slope_h = (2 * Ev - Epa - Epc) / (Vxy**2 - Vxx**2)
assert abs((small_e[3] - Ev) * slope_h / xs - 1) < 3e-3
mass = [8 * hbar2_m0 * abs(s) / a**2 for s in (slope_c, slope_v, slope_h)]

# ---------- tests: all complex roots against the transfer matrix ----------
A0, C0 = onsite()
worst = 0.0
for E in np.linspace(Ev + 0.05, E15c - 0.05, 47):
    numeric = transfer_x(E, A0, C0)
    formula = np.append(cubic(E).roots(), doublet_x(E))
    dist = np.abs(numeric[:, None] - formula[None, :])
    worst = max(worst, dist.min(axis=0).max(), dist.min(axis=1).max())
    assert doublet_x(E) < 0
assert worst < 1e-5
assert abs(doublet_x(Ev)) < 1e-12 and abs(doublet_x(E15c)) < 1e-12

# one real Delta1 root over the closed gap, negative inside, zero at the edges
pair_imag = []
for E in np.linspace(Ev, Ec, 801):
    r = cubic(E).roots()
    assert np.sum(np.abs(r.imag) < 1e-9) == 1
    pair_imag.append(np.abs(r.imag).max())
    if Ev + 1e-6 < E < Ec - 1e-6:
        assert loop_x(E) < 0
assert abs(loop_x(Ev)) < 1e-9 and abs(loop_x(Ec)) < 1e-9


def loop_peak(esc, top):
    res = minimize_scalar(lambda E: loop_x(E, esc), bounds=(Ev, top),
                          method="bounded", options={"xatol": 1e-7})
    return res.x, kappa(res.fun)


Epk, kpk = loop_peak(Esc, Ec)
decay = 1 / (2 * kpk)


def edge_estimate(p, q):
    return kappa(-Eg / (1 / np.sqrt(p) + 1 / np.sqrt(q))**2)


k_est = edge_estimate(-slope_v, slope_c)
E_est = Eg * np.sqrt(slope_c) / (np.sqrt(-slope_v) + np.sqrt(slope_c))
assert abs(k_est / kpk - 1) < 0.05

# ---------- test: tails of localized sources in a finite slab ----------
N = 40
up0, down0 = layer_hops()
H = np.zeros((10 * N, 10 * N), complex)
for n in range(N):
    i = 10 * n
    H[i:i+5, i:i+5], H[i+5:i+10, i+5:i+10] = A0, C0
    H[i:i+5, i+5:i+10] = up0
    H[i+5:i+10, i:i+5] = up0.conj().T
    if n > 0:
        H[i:i+5, i-5:i] = down0
        H[i-5:i, i:i+5] = down0.conj().T


def slab_kappa(source):
    rhs = np.zeros(10 * N, complex)
    rhs[:5] = source
    psi = np.linalg.solve(Epk * np.eye(10 * N) - H, rhs).reshape(N, 10)
    near, far = np.linalg.norm(psi[12, :5]), np.linalg.norm(psi[16, :5])
    return np.log(near / far) / (4 * a / 2)


slab_s = slab_kappa([1, 0, 0, 0, 0])
slab_p = slab_kappa([0, 1, 1, 0, 0])
assert abs(slab_s / kpk - 1) < 1e-3
assert abs(slab_p / kappa(doublet_x(Epk)) - 1) < 1e-3

# ---------- control: roots at the crossing energy, px-pz coupling off and on ----------
# A spread at one fixed energy can also come from a shifted crossing, so it
# doesn't show symmetry protection; that takes a scan over energy.
drop, mix = 0.2, 0.02
Ex = brentq(lambda E: loop_x(E, drop=drop) - doublet_x(E), Ev + 1e-3, Ev + 0.3)
x_cross = doublet_x(Ex)


def six_spread(coupling):
    d = np.abs(transfer_x(Ex, *onsite(drop, coupling)) - x_cross)
    return np.sort(d)[5]


spread_sym, spread_mix = six_spread(0.0), six_spread(mix)
assert spread_sym < 1e-6 and spread_mix > 5e-4

# ---------- size of neglected effects ----------
so_a, so_c = 0.42, 0.17        # rough atomic-like p splittings, eV
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
LS = np.zeros((10, 10), complex)
for axis in range(3):
    L = np.zeros((5, 5), complex)
    i, j = (axis + 1) % 3 + 1, (axis + 2) % 3 + 1
    L[i, j], L[j, i] = -1j, 1j
    LS += np.kron(L, pauli[axis])
A2 = np.kron(A0, np.eye(2)) + so_a / 3 * LS
C2 = np.kron(C0, np.eye(2)) + so_c / 3 * LS
up2, down2 = np.kron(up0, np.eye(2)), np.kron(down0, np.eye(2))
M2 = up2 + down2
spin_levels = np.linalg.eigvalsh(np.block([[A2, M2], [M2.conj().T, C2]]))
so_top, so_bottom = spin_levels[7], spin_levels[8]
so_split = spin_levels[7] - spin_levels[3]


def slowest(E, A, C, up, down):
    lam, vec = np.linalg.eig(transfer(E, A, C, up, down))
    size = np.where(np.abs(lam) < 1, np.abs(lam), 0)
    best = np.argmax(size)
    return -2 / a * np.log(size[best]), vec[:, best]


so_grid = np.linspace(so_top, so_bottom, 303)[1:-1]
so_kappas = [slowest(E, A2, C2, up2, down2)[0] for E in so_grid]
so_best = int(np.argmax(so_kappas))
so_kpk, so_vec = slowest(so_grid[so_best], A2, C2, up2, down2)
prob = np.abs(so_vec.reshape(2, 5, 2))**2
so_xy = prob[:, 1:3].sum() / prob.sum()
k0, vec0 = slowest(Epk, A0, C0, up0, down0)
prob0 = np.abs(vec0.reshape(2, 5))**2
assert abs(k0 / kpk - 1) < 1e-6 and prob0[:, 1:3].sum() / prob0.sum() < 1e-12
assert so_xy > 1e-4

gap_room = 1.42                # rough room-temperature gap, eV
Ec_room = Ev + gap_room
esc_room = Ec_room - Vss**2 / (Ec_room - Esa)
k_room = loop_peak(esc_room, Ec_room)[1]
mass_rough = 0.07              # rough measured conduction mass / m0
k_mass = edge_estimate(-slope_v, slope_c * mass_rough / mass[0])
kx = 1.0
k_par = slowest(Epk, A0, C0, *layer_hops(kx))[0]
assert k_par > kpk
barrier, donors, eps_r = 0.8, 1e17, 13.0   # rough contact: eV, cm^-3, -
width = np.sqrt(2 * eps_r * const.epsilon_0 * barrier / (const.e * donors * 1e6))
field = 2 * barrier / width    # V/m

# ---------- output ----------
print(f"lattice constant a = {a:.3f} nm (rounded)")
print(f"site energies s_a, p_a, s*_a = {Esa}, {Epa}, {Exa} eV")
print(f"site energies s_c, p_c, s*_c = {Esc}, {Epc}, {Exc} eV")
print(f"Vss, Vxx, Vxy = {Vss}, {Vxx}, {Vxy} eV")
print(f"U, W, U*, W* = {U}, {W}, {US}, {WS} eV")
print(f"Gamma15v, Gamma1c, Gamma15c = {Ev:.4f}, {Ec:.4f}, {E15c:.4f} eV")
print(f"gap = {Eg:.4f} eV")
print(f"edge slopes dx/dE: Delta1 valence {slope_v:.5f}, "
      f"conduction {slope_c:.5f}, doublet {slope_h:.5f} per eV")
print(f"masses/m0: conduction {mass[0]:.3f}, Delta1 valence {mass[1]:.3f}, "
      f"doublet {mass[2]:.3f}")
print("E-Ev (eV) | loop x | loop kappa (1/nm) | doublet kappa (1/nm)")
for e in (0.1, 0.4, 0.8, 1.2, 1.5):
    print(f"{e:.1f} | {loop_x(Ev+e):.5f} | {kappa(loop_x(Ev+e)):.3f} | "
          f"{kappa(doublet_x(Ev+e)):.3f}")
c8 = cubic(Ev + 0.8)
print("cubic at E-Ev=0.8 eV, coefficients x^0..x^3 (eV^4):",
      " ".join(f"{v:.2f}" for v in c8.coef))
print("its roots x:", " ".join(f"{r.real:.4f}{r.imag:+.4f}i" for r in c8.roots()))
print(f"smallest |Im x| of the other Delta1 pair in gap = {min(pair_imag):.3f}")
print(f"largest formula-transfer difference in x = {worst:.1e}")
print(f"loop maximum: E-Ev = {Epk-Ev:.3f} eV, kappa = {kpk:.3f} 1/nm")
print(f"density decay length there = {decay:.3f} nm = "
      f"{decay*1e-9/const.value('Bohr radius'):.2f} bohr")
print(f"edge estimate of maximum: {E_est:.3f} eV, {k_est:.3f} 1/nm")
print(f"slab tail kappa: s source {slab_s:.3f}, px+py source {slab_p:.3f} 1/nm")
print(f"control: pz lowered by {drop} eV, crossing at E-Ev = {Ex-Ev:.4f} eV, "
      f"kappa = {kappa(x_cross):.3f} 1/nm")
print(f"root spread at fixed crossing energy: no px-pz coupling {spread_sym:.1e}, "
      f"coupling {mix} eV {spread_mix:.1e}")
print(f"spin-orbit inputs (rough): As {so_a}, Ga {so_c} eV; "
      f"resulting valence splitting {so_split:.3f} eV")
print(f"with spin-orbit: gap {so_bottom-so_top:.3f} eV, "
      f"maximum of slowest kappa {so_kpk:.3f} 1/nm")
print(f"px,py share of that state = {100*so_xy:.2f} percent")
print(f"gap {gap_room} eV (rough, 300 K): loop maximum {k_room:.3f} 1/nm")
print(f"conduction mass {mass_rough} m0 (rough), valence slope fixed: edge estimate {k_mass:.3f} 1/nm")
print(f"k_parallel = {kx} 1/nm along [100]: slowest kappa {k_par:.3f} 1/nm")
print(f"contact inputs (rough): barrier {barrier} eV, donors {donors:.0e} cm^-3, "
      f"eps_r {eps_r}")
print(f"depletion width {width*1e9:.0f} nm, peak field {field*1e-8:.3f} MV/cm")
print(f"depletion-field potential drop over density decay length = {field*decay*1e-6:.1f} meV")
print("OK")
```

Output:

```
lattice constant a = 0.565 nm (rounded)
site energies s_a, p_a, s*_a = -8.3431, 1.0414, 8.5914 eV
site energies s_c, p_c, s*_c = -2.6569, 3.6686, 6.7386 eV
Vss, Vxx, Vxy = -6.4513, 1.9546, 5.0779 eV
U, W, U*, W* = 4.48, 5.7839, 4.8422, 4.8077 eV
Gamma15v, Gamma1c, Gamma15c = 0.0000, 1.5500, 4.7100 eV
gap = 1.5500 eV
edge slopes dx/dE: Delta1 valence -0.04678, conduction 0.06234, doublet -0.21444 per eV
masses/m0: conduction 0.119, Delta1 valence 0.089, doublet 0.409
E-Ev (eV) | loop x | loop kappa (1/nm) | doublet kappa (1/nm)
0.1 | -0.00443 | 0.471 | 1.022
0.4 | -0.01468 | 0.856 | 1.958
0.8 | -0.02045 | 1.009 | 2.612
1.2 | -0.01549 | 0.879 | 3.009
1.5 | -0.00298 | 0.386 | 3.204
cubic at E-Ev=0.8 eV, coefficients x^0..x^3 (eV^4): 31.32 1498.27 -1625.75 487.48
its roots x: -0.0204+0.0000i 1.6777-0.5721i 1.6777+0.5721i
smallest |Im x| of the other Delta1 pair in gap = 0.256
largest formula-transfer difference in x = 7.5e-15
loop maximum: E-Ev = 0.829 eV, kappa = 1.010 1/nm
density decay length there = 0.495 nm = 9.36 bohr
edge estimate of maximum: 0.831 eV, 1.018 1/nm
slab tail kappa: s source 1.010, px+py source 2.648 1/nm
control: pz lowered by 0.2 eV, crossing at E-Ev = 0.0557 eV, kappa = 0.768 1/nm
root spread at fixed crossing energy: no px-pz coupling 1.2e-16, coupling 0.02 eV 2.0e-03
spin-orbit inputs (rough): As 0.42, Ga 0.17 eV; resulting valence splitting 0.365 eV
with spin-orbit: gap 1.429 eV, maximum of slowest kappa 0.988 1/nm
px,py share of that state = 1.87 percent
gap 1.42 eV (rough, 300 K): loop maximum 0.927 1/nm
conduction mass 0.07 m0 (rough), valence slope fixed: edge estimate 0.893 1/nm
k_parallel = 1.0 1/nm along [100]: slowest kappa 1.954 1/nm
contact inputs (rough): barrier 0.8 eV, donors 1e+17 cm^-3, eps_r 13.0
depletion width 107 nm, peak field 0.149 MV/cm
depletion-field potential drop over density decay length = 7.4 meV
OK
```
